# When Switching a MOSFET Off Lowers Trap Noise Beyond 6 dB

**Q:** I switch a MOSFET on and off with equal times and measure its drain-current noise far below the switching frequency. Why is 6 dB less noise the natural expectation?

**A:** Suppose switching gates the current but leaves the noise source alone. The current noise is then \(g(t)\,i(t)\), with \(i\) the constant-bias noise and \(g=1\) in the on half, \(g=0\) in the off half. With period \(T=2h\) and \(f_s=1/T\), the Fourier coefficients of \(g\) are \(1/2\) at zero frequency and of magnitude \(1/(\pi|k|)\) at odd harmonics. Each component shifts the noise in frequency and scales its power by the squared magnitude. Averaged over the cycle,

\[
S_{\rm sw}(f)=\tfrac14S_{\rm cb}(f)+\sum_{k=1,3,\ldots}\frac{S_{\rm cb}(f-kf_s)+S_{\rm cb}(f+kf_s)}{(\pi k)^2}.
\]

Spectra here are one-sided, \(S_{\rm cb}\) is continued evenly to negative frequency, and the regular lines at the switching harmonics are left out. If the noise near \(f_s\) is much weaker than at \(f\), the sum is small and a quarter remains, which is \(-6\) dB. Below, "extra" means the switched noise relative to this quarter, so a negative extra is a reduction beyond 6 dB.

**Q:** Suppose the flicker noise in my device comes from oxide traps. A trap does not stop working when the channel is off. How do I include that?

**A:** Let \(n=1\) for a filled electron trap and \(n=0\) for an empty one, and let \(a\) be the current step it causes. With capture rate \(c(t)\) and emission rate \(e(t)\), the mean occupancy \(p\) obeys

\[
\frac{dp}{dt}=c(1-p)-ep .
\]

Suppose the trap is found filled at time \(t\), which has probability \(p(t)\). Its later conditional occupancy obeys the same equation as the unconditional one. Their difference starts at \(1-p(t)\), loses the source term \(c\), and decays at the rate \(\lambda=c+e\). Hence

\[
{\rm Cov}[n(t),n(t+s)]=p(t)[1-p(t)]\exp\!\left[-\int_t^{t+s}\lambda(t')\,dt'\right].
\]

Occupancy sets the size of the fluctuation, and the sum of the rates sets its memory. At constant bias \(p=c/\lambda\), and with \(\omega=2\pi f\),

\[
S_{\rm cb}=4a^2p(1-p)\int_0^\infty e^{-\lambda s}\cos\omega s\,ds
=\frac{4a^2(ce/\lambda)}{\lambda^2+\omega^2}.
\]

For the switched device, label the on and off rates 1 and 2. Put \(z_j=\lambda_j+i\omega\), \(g_j=e^{-z_jh}\), and \(y=e^{-z_1(h-t)}\) for a start time \(t\) in an on phase. The rest of that on phase contributes \((1-y)/z_1\) to the integral over delays. To reach the next on phase, the correlation must survive to the end of this one, factor \(y\), and through the off phase, factor \(g_2\). That next phase contributes \((1-g_1)/z_1\), and each later one carries a further \(g_1g_2\). The geometric sum gives

\[
\frac1{z_1}\left[1-y+\frac{y\,g_2(1-g_1)}{1-g_1g_2}\right]
=\frac1{z_1}\left[1-y\,\frac{1-g_2}{1-g_1g_2}\right],
\]

because \(1-g_1g_2-g_2(1-g_1)=1-g_2\). Therefore

\[
S_{\rm sw}=\frac{4a^2}{T}\,{\rm Re}\int_0^h\frac{p(1-p)}{z_1}\left[1-\frac{1-g_2}{1-g_1g_2}e^{-z_1(h-t)}\right]dt .
\]

During the on phase \(p(t)=p_1+[p(0)-p_1]e^{-\lambda_1t}\), with \(p_j=c_j/\lambda_j\). Write \(E_j=e^{-\lambda_jh}\). Periodicity requires \(p(0)=p_2+[p(h)-p_2]E_2\), so

\[
p(0)=\frac{p_2(1-E_2)+p_1(1-E_1)E_2}{1-E_1E_2}.
\]

I tested this against a random simulation of 20,000 traps. Per switching period, the rates were \(c_1=e_1=0.2\), \(c_2=0.02\) and \(e_2=1.2\). At 0.1 and 0.4 of the switching frequency, simulation divided by formula was 0.993 and 1.001.

**Q:** My switching is usually much faster than the trap. What does the formula become?

**A:** Take \(\lambda_jh\ll1\) and \(\omega h\ll1\). Occupancy hardly moves within a cycle, so capture and emission balance on average: \(\bar c(1-\bar p)=\bar e\bar p\), where bars denote the mean of the on and off rates. In the integral, the exponential tends to 1 and \((1-g_2)/(1-g_1g_2)\) tends to \(z_2/(z_1+z_2)\). The bracket becomes \(z_1/(z_1+z_2)\), with \(z_1+z_2=2(\bar\lambda+i\omega)\). Since \(h/T=1/2\),

\[
S_{\rm sw}=a^2\bar p(1-\bar p)\,{\rm Re}\frac1{\bar\lambda+i\omega}
=\frac{a^2\,\bar c\,\bar e/\bar\lambda}{\bar\lambda^2+\omega^2},
\qquad \bar\lambda=\bar c+\bar e .
\]

This is a quarter of the noise of a trap with averaged rates. Whether it beats 6 dB depends on what averaging does to the trap.

**Q:** Then take the trap that is noisiest for its memory time, half filled in the on state. Does turning off capture suffice?

**A:** Not at the lowest frequencies. Set \(c_1=e_1=c\), stop capture in the off state, and let emission there be \(mc\). Then

\[
\bar c=\frac c2,\quad \bar e=\frac{(1+m)c}2,\quad
\bar\lambda=\frac{(2+m)c}2,\quad \bar p=\frac1{2+m}.
\]

At zero frequency noise is proportional to variance divided by total rate. The variance changes from \(1/4\) to \((1+m)/(2+m)^2\), and the total rate from \(2c\) to \(\bar\lambda\). The extra factor is

\[
R_0=\underbrace{\frac{4(1+m)}{(2+m)^2}}_{\text{variance}}
\underbrace{\frac4{2+m}}_{\text{memory}}
=\frac{16(1+m)}{(2+m)^3}.
\]

For \(m=1\), when emission merely continues unchanged, \(R_0=32/27\): the noise is reduced by less than 6 dB. The variance has fallen, but the total rate has also fallen, so the memory is longer. Since

\[
\frac{d\ln R_0}{dm}=\frac1{1+m}-\frac3{2+m}=-\frac{1+2m}{(1+m)(2+m)}<0,
\]

there is one threshold. Setting \(R_0=1\) gives \(m^3+6m^2-4m-8=0\), whose positive root is \(m=1.35\). To beat 6 dB at zero frequency, the off state must therefore accelerate emission by more than this factor.

At finite frequency, still well below the switching frequency,

\[
R(\omega)=\frac{1+m}{2+m}\,\frac{4c^2+\omega^2}{\bar\lambda^2+\omega^2}.
\]

Far above both trap rates this tends to \((1+m)/(2+m)\), which is close to one for large \(m\). For \(m=1\) the limit is \(2/3\), and \(R<1\) once \(\omega>1.12c\), so the threshold \(m=1.35\) applies at zero frequency only. Shorter memory does not remove all the fluctuation; it spreads it to higher frequency. The large benefit is confined to low frequency.

**Q:** What would accelerate emission when I lower the gate voltage?

**A:** The fall of the oxide field can. Let the trap lie a distance \(x\) inside the oxide. A positive gate lowers its electron energy, relative to the silicon band edge at the surface, by \(qxF_{\rm ox}\). When the surface potential falls by \(\Delta\psi\) and the oxide field by \(\Delta F\), the trap rises relative to the Fermi level by \(q(\Delta\psi+x\Delta F)\).

I assume small drain bias, one Fermi level for source, drain and channel, Boltzmann statistics, and capture proportional to the surface electron density. Then \(c_2/c_1=\eta=e^{-q\Delta\psi/kT}\). Detailed balance, \(c/e=e^{(E_F-E_T)/kT}\), requires

\[
m=\frac{e_2}{e_1}=\eta\,e^{q(\Delta\psi+x\Delta F)/kT}=e^{qx\Delta F/kT}.
\]

The surface-potential part is taken up by capture, and the oxide-field part by emission. This division is a model assumption; detailed balance fixes just the ratio.

**Q:** Can you put a device into this?

**A:** Take an n-channel device in the rough regime of 180 nm CMOS: 4 nm of SiO2, an n+ polysilicon gate, acceptor doping \(4\times10^{17}\) cm⁻³, width 220 nm and length 180 nm. The gate is at 1.0 V or 0 V, at 300 K, and the trap is 0.5 nm deep.

The fields follow from Poisson's equation. With \(u=q\psi/kT\) and bulk electron density \(n_0=n_i^2/N_A\), multiply it by twice the potential gradient and integrate from the neutral bulk to the surface:

\[
F_s^2=\frac{2kT}{\epsilon_s}\left[N_A(e^{-u}+u-1)+n_0(e^u-u-1)\right].
\]

The other conditions are \(\epsilon_sF_s=\epsilon_{\rm ox}F_{\rm ox}\) and \(V_G=V_{\rm FB}+\psi_s+F_{\rm ox}t_{\rm ox}\). I use relative permittivities 11.7 and 3.9, \(n_i=10^{10}\) cm⁻³, and \(V_{\rm FB}=-1.013\) V, without fixed oxide charge. The surface potential is 1.037 V on and 0.673 V off; the oxide field is 2.438 and 0.849 MV/cm. Thus \(\Delta F=1.589\) MV/cm, and the trap rises by \(x\Delta F=79\) mV relative to the surface band edge. With \(kT/q=25.85\) mV,

\[
m\simeq e^{79.4/25.85}\simeq21.6,\qquad \eta\simeq8\times10^{-7}.
\]

Choose \(c=e=100\) s⁻¹ in the on state and switch at 10 kHz. The averaged total rate rises from 200 to \(100(2+21.6)/2=1180\) s⁻¹, and the mean occupancy falls from 0.5 to 0.042. At zero frequency the variance factor gives \(-7.9\) dB and the memory factor \(-7.7\) dB, so lower variance and shorter memory contribute about equally here.

For absolute size I estimate the relative current step as \((1-x/t_{\rm ox})/N\), where \(N=1187\) is the number of channel electrons. The bracket is the share of the trap's image charge in the channel if the channel is a perfect conductor; mobility fluctuations are neglected. The finite inversion-layer capacitance lowers the share to about 0.82, which would lower both absolute noise values below by 13% and leave their ratio unchanged. The step is \(0.875/1187=0.074\%\). At 10 Hz the noise divided by the squared on-current is \(2.5\times10^{-9}\) Hz⁻¹ at constant bias and \(1.9\times10^{-11}\) Hz⁻¹ when switched. That is 21.2 dB in total, or 15.2 dB beyond the quarter.

With the switching frequency held at 10 kHz, the extra is \(-6.3\) dB at 100 Hz and \(-0.3\) dB at 1 kHz. This is the loss of benefit predicted by \(R(\omega)\). It begins when \(\omega\) passes the constant-bias rate \(2c\), at 32 Hz, because the constant-bias spectrum rolls off while the switched one is still nearly flat. It is mostly complete once \(\omega\) passes the averaged rate, at 188 Hz.

**Q:** Is the trap being reset in every off phase?

**A:** Not at 10 kHz. There \(h=50\) µs and \(mch\simeq0.11\), so a filled trap has about a 10% chance of emptying in one off phase. Its memory is lost over many cycles.

Complete reset is another limit: \(mch\gg1\) with \(ch\ll1\). Each on phase begins empty. A capture occurs with probability \(c\,du\) in an interval that leaves on-time \(u\), and then contributes charge \(au\). The squared mean is of higher order in \(ch\), so the variance per cycle is

\[
a^2c\int_0^hu^2\,du=\frac{a^2ch^3}{3}.
\]

Independent cycles give \(S_{\rm sw}(0)=2(a^2ch^3/3)/(2h)=a^2ch^2/3\). A quarter of the constant-bias value is \(a^2/(8c)\), so the extra factor is \(8(ch)^2/3\). In this regime faster switching helps, because less time is available for capture. Once \(mch\) falls below about one, reset is incomplete and the factor levels off at \(R_0\).

For our trap at 1 Hz, the extra is \(-4.7\), \(-15.2\), \(-15.6\) and \(-15.6\) dB for switching at 100 Hz, 1 kHz, 10 kHz and 100 kHz. The first case has \(ch=0.5\), too large for the simple reset formula, but the levelling off is clear.

**Q:** Would any slow trap in this device become quieter?

**A:** No. Let \(\beta=e_1/c_1=e^{(E_T-E_F)/kT}\) in the on state. Now \(\bar c=c/2\) and \(\bar e=(1+m)\beta c/2\). Zero-frequency noise is proportional to \(ce/\lambda^3\), so

\[
R_0=\frac{\bar c\bar e}{ce}\left(\frac{\lambda}{\bar\lambda}\right)^3
=\frac{2(1+m)(1+\beta)^3}{[1+(1+m)\beta]^3}.
\]

For a deep, almost permanently filled trap, \(\beta\to0\) and \(R_0\to2(1+m)\), which exceeds one. The trap was quiet because it was full. Now off-state emission empties it more often, and the halved average capture rate refills it more slowly. With \(c\) and \(m\) held fixed, a trap 0.10 eV below the on-state Fermi level has a zero-frequency, fast-switching extra of \(+11.8\) dB, so it is noisier than at constant bias even after the 6 dB. A trap 0.05 eV below has \(-0.6\) dB, and one 0.05 eV above has \(-22.4\) dB in the same limit. For the trap 0.05 eV below, the small gain does not last: with \(c=100\) s⁻¹ the extra is \(+0.2\) dB at 10 Hz and \(+4.5\) dB at 100 Hz.

**Q:** A large transistor has many traps and a \(1/f\) spectrum. Which group wins?

**A:** If the trap density is flat in energy, neither does. Write the constant-bias noise of one trap as

\[
S_1(f;c,\beta)=\frac{4a^2c\,\beta/(1+\beta)}{c^2(1+\beta)^2+\omega^2}.
\]

Under fast switching with \(\eta=0\), the averaged rates are those of a trap with capture rate \(c/2\) and \(\beta'=(1+m)\beta\). Its noise is \(\frac14S_1(f;c/2,\beta')\). A flat energy density means a uniform integral over \(\ln\beta\), and the shift to \(\ln\beta'\) leaves that integral unchanged if \(m\) and \(a\) do not depend on energy. Substitution also gives \(S_1(f;c/2,\beta)=2S_1(2f;c,\beta)\). Hence, for the ensemble,

\[
S_{\rm sw}(f)=\tfrac12S_{\rm cb}(2f).
\]

The acceleration \(m\) has disappeared, even if it varies with \(c\). For \(S_{\rm cb}\propto1/f\) the result is a quarter, just 6 dB. The traps near the Fermi level go quiet, and deeper traps take their place. The example gives \(-6.01\) dB at 10 Hz.

**Q:** Then how could a large device show more than 6 dB?

**A:** The replacements must be fewer. Suppose the density varies as \(e^{(E_T-E_F)/E_0}=\beta^\gamma\), with \(\gamma=kT/E_0<1\), and that \(\ln c\) is uniformly distributed. Integrating one trap's noise over \(\ln c\) gives

\[
\int_{-\infty}^{\infty}S_1\,d\ln c
=\frac{4a^2\beta}{1+\beta}\,\frac{\pi}{2\omega(1+\beta)}
=\frac{a^2}{f}\frac{\beta}{(1+\beta)^2},
\]

so the spectrum is \(1/f\), and \(\gamma<1\) makes the remaining energy integral converge. Switching replaces \(\beta\) by \(\beta'/(1+m)\) in the density. For a common \(m\) this multiplies the quarter by \((1+m)^{-\gamma}\).

The energy window has moved down by \(kT\ln(1+m)=81\) meV. For a chosen \(E_0=0.10\) eV the total is \(-9.5\) dB, or 3.5 dB beyond the quarter. This value assumes that all traps share one depth and one \(m\). If the spread of \(\ln c\) comes from tunnelling depth, slower traps lie deeper and have much larger \(m\). Within this emission law the reduction is then larger and grows towards low frequency, so the switched spectrum is flatter than \(1/f\). If the density instead increased towards deeper energies, the same shift would give less than 6 dB of reduction.

**Q:** How far should I trust these numbers for a real transistor?

**A:** The geometry, doping and voltages are rough values for that class of device, and the on-state field is well below the roughly 10 MV/cm of oxide breakdown. The trap rates, trap depth and \(E_0\) are choices. Depletion of the polysilicon gate is left out; for gate doping from \(2\times10^{20}\) down to \(5\times10^{19}\) cm⁻³ it would lower \(m\) to about 19 to 17 and weaken the single-trap extra by 1 to 2 dB. The weakest assumption is the emission law. If just half of the trap's 79 meV rise relative to the band edge lowers the emission barrier, as a multiphonon process could allow, \(m\) falls to 4.7 and the single-trap extra at 10 Hz shrinks from \(-15.2\) to \(-4.9\) dB. This case is not remote. Tunnelling alone through 0.5 nm of oxide would give capture rates of order \(10^7\) to \(10^9\) s⁻¹ for cross sections of \(10^{-17}\) to \(10^{-15}\) cm², so a rate of 100 s⁻¹ implies a thermal barrier of 0.3 to 0.4 eV. If that barrier comes from strong lattice relaxation, the level shift divides almost equally between the capture and emission barriers, and \(m\) is about 4.4. Changing one item at a time, electron degeneracy gives about \(-20\) dB (the \(-21\) dB in the output keeps the Boltzmann surface density; solving Poisson's equation with Fermi–Dirac statistics gives \(-19.8\) dB), and 400 K at unchanged fields and on-state rates \(-9.6\) dB. Quantum confinement has two opposing parts. It lowers the on-state oxide field, and an upper estimate of this part alone gives \(-9.8\) dB, the value listed in the output. It also raises the lowest electron level above the band edge, more in the on state than in the off state, which increases \(m\). That second part is not in the output. In a self-consistent Schrödinger–Poisson estimate it is the larger one: the lowest level lies about 130 meV above the band edge on and 75 meV off, \(m\) lies between about 140 and 210, and the extra at 10 Hz between \(-30\) and \(-34\) dB, depending on whether capture is taken to follow the wavefunction weight at the interface, the peak density or the sheet density. Within this emission law the classical \(-15.2\) dB is therefore uncertain by more than 10 dB.

**Q:** Could another emission law reverse the conclusion?

**A:** For the flat ensemble, yes. Suppose each trap's total rate is pinned, whatever its energy, and bias changes just its equilibrium occupancy, from \(f_1\) to \(f_2\). The memory is then unchanged, and with \(\bar p=(f_1+f_2)/2\),

\[
\bar p(1-\bar p)=\tfrac12[f_1(1-f_1)+f_2(1-f_2)]+\tfrac14(f_1-f_2)^2 .
\]

Measure energy in units of \(kT\), and let \(\Delta\) be the level shift in those units. Each \(f_j(1-f_j)\) integrates to 1. For the last term, use

\[
(f_1-f_2)^2=f_1(1-f_2)+f_2(1-f_1)-f_1(1-f_1)-f_2(1-f_2).
\]

The Fermi functions obey \(f_2(1-f_1)=e^{-\Delta}f_1(1-f_2)\), and the difference of these two products is \(f_1-f_2\), whose integral is \(\Delta\). Their sum therefore integrates to \(\Delta(1+e^{-\Delta})/(1-e^{-\Delta})=\Delta\coth(\Delta/2)\). The extra factor is

\[
1+\tfrac14\left[\Delta\coth\frac\Delta2-2\right]
=\frac12+\frac\Delta4\coth\frac\Delta2 .
\]

Here \(\Delta\simeq(364+79)/25.85\simeq17\), which gives \(+6.8\) dB and more than cancels the 6 dB. Traps between the on and off Fermi levels, quiet at either constant bias, now fluctuate between full and empty. This needs traps across the whole 443 meV window to exchange electrons at an unchanged rate, for example through interface states. Direct elastic tunnelling to the conduction band does not supply that: only the top 23 meV of the window lies above the surface band edge in the on state, and the top 102 meV in the off state, while the rest faces the gap. If traps facing the gap cannot exchange electrons, the extra is negative instead: in the classical model \(-1.7\) dB if the on and off exchange rates are equal, and \(-3.1\) dB if they follow the conduction-band density of states. Degeneracy or confinement moves these values within roughly \(-1.4\) to \(-5\) dB.

For your own device, the deciding measurement is therefore the emission time of individual traps at the off-state gate voltage, together with their energies relative to the on-state Fermi level. The full set of values is in the numerical output below.

## Numbers as computed

```
simulation/formula at two frequencies: 0.993, 1.001
critical emission acceleration m: 1.350
temperature: 300 K; thermal voltage: 25.85 mV
acceptor doping: 4.0e+17 cm^-3; ni: 1.0e+10 cm^-3
gap: 1.12 eV; Nc: 2.8e+19 cm^-3
oxide: 4.0 nm; trap depth: 0.5 nm
gate width, length: 220, 180 nm
gate on, off: 1.0, 0.0 V; flatband: -1.013 V
surface potential on, off: 1.037, 0.673 V
oxide field on, off: 2.438, 0.849 MV/cm
inversion density: 2.997e+12 cm^-2; carriers: 1187
relative current step: 0.0737 percent
off/on capture ratio eta: 7.55e-07
off/on emission ratio m: 21.61
on-state capture and emission rates: 100 s^-1 each
averaged total rate: 1180.4 s^-1
averaged occupancy: 0.0424
variance factor: -7.90 dB
memory factor: -7.71 dB
switching frequency: 10 kHz
S/I_on^2 at 10 Hz, constant: 2.473e-09 Hz^-1
S/I_on^2 at 10 Hz, quarter: 6.183e-10 Hz^-1
S/I_on^2 at 10 Hz, switched: 1.864e-11 Hz^-1
noise at 1 Hz: total -21.62 dB, extra -15.60 dB
noise at 10 Hz: total -21.23 dB, extra -15.21 dB
noise at 100 Hz: total -12.35 dB, extra -6.33 dB
noise at 1000 Hz: total -6.32 dB, extra -0.30 dB
extra at 1 Hz, switching at 100 Hz: -4.73 dB
extra at 1 Hz, switching at 1000 Hz: -15.20 dB
extra at 1 Hz, switching at 10000 Hz: -15.60 dB
extra at 1 Hz, switching at 100000 Hz: -15.60 dB
trap -0.10 eV from Fermi level, extra at 0 Hz: +11.78 dB
trap -0.05 eV from Fermi level, extra at 0 Hz: -0.60 dB
trap +0.05 eV from Fermi level, extra at 0 Hz: -22.40 dB
trap +0.10 eV from Fermi level, extra at 0 Hz: -23.82 dB
flat-energy ensemble at 10 Hz, total: -6.01 dB
energy-window displacement: 80.6 meV
exponential density, E0 = 0.10 eV, total: -9.50 dB
confinement energy: 150.8 meV
surface density/Nc: 2.39; degeneracy shift: 21.2 meV
confinement (upper estimate): m 10.42, extra at 10 Hz -9.84 dB
degeneracy: m 44.23, extra at 10 Hz -20.95 dB
half of shift in emission barrier: m 4.65, extra at 10 Hz -4.86 dB
400 K, same fields: m 10.02, extra at 10 Hz -9.57 dB
pinned total rate, flat ensemble, extra: +6.81 dB
```
